# Spin diffusion length from two nonlocal spin-valve signals: test program

```python
# Result under test: nonlocal spin signals R1, R2 at separations L1, L2 that
# decay as exp(-L/lambda) give lambda = (L2 - L1) / ln(R1/R2).
# Signal: detector resistance, parallel minus antiparallel magnets.
# lambda: spin diffusion length; rho, A: resistivity and cross-section of wire;
# R_N = rho*lambda/A: spin resistance; P: contact polarization;
# R_c: contact resistance. Lengths in nm, resistances in ohm.
# The independent side is a resistor network with separate up and down channels.
import numpy as np
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

L1, L2, L_mid = 300.0, 700.0, 500.0
R1, R2 = 8.0e-3, 2.0e-3
rho, area = 30.0, 5000.0          # ohm nm, nm^2


def two_point_length(signal_near, signal_far):
    return (L2 - L1) / np.log(signal_near / signal_far)


def network_readings(separation, lam, pol, r_contact, step=5.0):
    """Detector resistance for parallel and antiparallel magnets."""
    left, right = 3000.0, 4000.0
    n = int(round((left + right) / step)) + 1
    inj = int(round(left / step))
    det = inj + int(round(separation / step))
    fm_inj, fm_det = 2 * n, 2 * n + 1
    link = area / (2 * rho * step)              # one spin channel, one cell
    flip = step * area / (4 * rho * lam**2)     # up-down conductance per cell
    readings = []
    for orientation in (1, -1):
        edges = []
        for i in range(n):
            edges.append((i, n + i, flip))
            if i < n - 1:
                edges.append((i, i + 1, link))
                edges.append((n + i, n + i + 1, link))
        for spin, offset in ((1, 0), (-1, n)):
            g_inj = (1 + spin * pol) / (2 * r_contact)
            g_det = (1 + spin * orientation * pol) / (2 * r_contact)
            edges.append((fm_inj, inj + offset, g_inj))
            edges.append((fm_det, det + offset, g_det))
        a = np.array([e[0] for e in edges])
        b = np.array([e[1] for e in edges])
        g = np.array([e[2] for e in edges])
        rows = np.concatenate([a, b, a, b])
        cols = np.concatenate([a, b, b, a])
        vals = np.concatenate([g, g, -g, -g])
        size = 2 * n + 2
        matrix = coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsr()
        current = np.zeros(size)
        current[fm_inj] = 1.0                   # unit current enters here
        current[0] = current[n] = -0.5          # and leaves at the left end
        keep = np.ones(size, dtype=bool)
        keep[[n - 1, 2 * n - 1]] = False        # right end is the zero of V
        volts = np.zeros(size)
        volts[keep] = spsolve(matrix[keep][:, keep].tocsc(), current[keep])
        readings.append(volts[fm_det])
    return readings


def network_signal(*args):
    parallel, antiparallel = network_readings(*args)
    return parallel - antiparallel


# Inference from the two data; P also needs the model wire (rho, A) and
# assumes contacts that are resistive compared with R_N
lam = two_point_length(R1, R2)
amplitude = R1 * np.exp(L1 / lam)
R_N = rho * lam / area
P = np.sqrt(amplitude / R_N)
mid_exp = amplitude * np.exp(-L_mid / lam)

# Tunnel contacts: network must return the data, lambda and the prediction.
# Tolerance 0.3 percent covers the small leakage through 1000 ohm contacts.
R_tunnel = 1000.0
par1, anti1 = network_readings(L1, lam, P, R_tunnel)
net1 = par1 - anti1
net2 = network_signal(L2, lam, P, R_tunnel)
net_mid = network_signal(L_mid, lam, P, R_tunnel)
lam_net = two_point_length(net1, net2)
assert abs(net1 / R1 - 1) < 3e-3
assert abs(net2 / R2 - 1) < 3e-3
assert abs(net_mid / mid_exp - 1) < 3e-3
assert abs(lam_net / lam - 1) < 1e-3
assert abs(par1 + anti1) / 2 < 1e-6             # mean potential drops out

# Intermediate contacts: closed formula against network
R_mid_contact = 1.0
k = (1 - P**2) * R_N / (2 * R_mid_contact)
decay = np.exp(-L1 / lam)
leaky_formula = P**2 * R_N * decay / ((1 + k)**2 - (k * decay)**2)
leaky_net = network_signal(L1, lam, P, R_mid_contact)
assert abs(leaky_net / leaky_formula - 1) < 1e-3

# Small contact resistance, with no spin accumulation inside the magnets (each
# is a single node here): signal proportional to 1/sinh(L/lambda).
# Tolerance 0.5 percent covers the finite contact resistance and rounding.
lam_sinh = brentq(lambda x: np.sinh(L2 / x) / np.sinh(L1 / x) - R1 / R2,
                  100.0, 2000.0)
mid_sinh = R1 * np.sinh(L1 / lam_sinh) / np.sinh(L_mid / lam_sinh)
R_low = 0.003
low1, low_mid, low2 = [network_signal(x, lam_sinh, P, R_low)
                       for x in (L1, L_mid, L2)]
assert abs(low1 / low2 / (R1 / R2) - 1) < 5e-3
assert abs(R1 * low_mid / low1 / mid_sinh - 1) < 5e-3

# Error propagation against random sampling (3 percent: second-order terms)
rel_error = 0.05
dlam = lam * np.sqrt(2) * rel_error / np.log(R1 / R2)
rng = np.random.default_rng(1)
noise = 1 + rel_error * rng.standard_normal((2, 200000))
dlam_sampled = np.std(two_point_length(R1 * noise[0], R2 * noise[1]))
assert abs(dlam_sampled / dlam - 1) < 0.03

# Constant background wrongly left in both readings
background = 1.0e-3
lam_offset = two_point_length(R1 - background, R2 - background)
mid_offset = background + np.sqrt((R1 - background) * (R2 - background))

print(f"separations: {L1:.0f} and {L2:.0f} nm")
print(f"signals: {1e3*R1:.3f} and {1e3*R2:.3f} mohm")
print(f"ln(R1/R2): {np.log(R1/R2):.4f}")
print(f"spin diffusion length, exponential law: {lam:.2f} nm")
print(f"distance over which signal halves: {lam*np.log(2):.1f} nm")
print(f"L1/lambda and L2/lambda: {L1/lam:.4f} and {L2/lam:.4f}")
print(f"signal extrapolated to L = 0: {1e3*amplitude:.2f} mohm")
print(f"predicted signal at {L_mid:.0f} nm: {1e3*mid_exp:.3f} mohm")
print(f"model resistivity: {rho:.0f} ohm nm")
print(f"model cross-section: {area:.0f} nm^2")
print(f"spin resistance R_N: {R_N:.3f} ohm")
print(f"contact polarization P: {P:.4f}")
print(f"network, tunnel contact resistance: {R_tunnel:.0f} ohm")
print(f"network signal at L1: {1e3*net1:.3f} mohm")
print(f"network signal at {L_mid:.0f} nm: {1e3*net_mid:.3f} mohm")
print(f"network signal at L2: {1e3*net2:.3f} mohm")
print(f"lambda recovered from network: {lam_net:.2f} nm")
print(f"intermediate contact resistance: {R_mid_contact:.1f} ohm")
print(f"leakage parameter k there: {k:.4f}")
print(f"signal at L1 there, formula: {1e3*leaky_formula:.4f} mohm")
print(f"signal at L1 there, network: {1e3*leaky_net:.4f} mohm")
print(f"lambda from same data, sinh law: {lam_sinh:.1f} nm")
print(f"sinh-law signal at {L_mid:.0f} nm: {1e3*mid_sinh:.3f} mohm")
print(f"low contact resistance in network: {R_low:.3f} ohm")
print(f"network signal ratio L1 to L2 there: {low1/low2:.3f}")
print(f"assumed relative error of each signal: {100*rel_error:.0f} percent")
print(f"error of lambda, first order: {dlam:.1f} nm")
print(f"error of lambda, sampled: {dlam_sampled:.1f} nm")
print(f"assumed common background: {1e3*background:.1f} mohm")
print(f"lambda after removing background: {lam_offset:.1f} nm")
print(f"reading at {L_mid:.0f} nm with background: {1e3*mid_offset:.3f} mohm")
print("checks complete")
```

Running it gives:

```
separations: 300 and 700 nm
signals: 8.000 and 2.000 mohm
ln(R1/R2): 1.3863
spin diffusion length, exponential law: 288.54 nm
distance over which signal halves: 200.0 nm
L1/lambda and L2/lambda: 1.0397 and 2.4260
signal extrapolated to L = 0: 22.63 mohm
predicted signal at 500 nm: 4.000 mohm
model resistivity: 30 ohm nm
model cross-section: 5000 nm^2
spin resistance R_N: 1.731 ohm
contact polarization P: 0.1143
network, tunnel contact resistance: 1000 ohm
network signal at L1: 7.986 mohm
network signal at 500 nm: 3.993 mohm
network signal at L2: 1.997 mohm
lambda recovered from network: 288.54 nm
intermediate contact resistance: 1.0 ohm
leakage parameter k there: 0.8543
signal at L1 there, formula: 2.3900 mohm
signal at L1 there, network: 2.3901 mohm
lambda from same data, sinh law: 325.9 nm
sinh-law signal at 500 nm: 3.822 mohm
low contact resistance in network: 0.003 ohm
network signal ratio L1 to L2 there: 3.996
assumed relative error of each signal: 5 percent
error of lambda, first order: 14.7 nm
error of lambda, sampled: 14.9 nm
assumed common background: 1.0 mohm
lambda after removing background: 205.6 nm
reading at 500 nm with background: 3.646 mohm
checks complete
```
